# Williams–Lax average and inversion of a thermal gap in monolayer h-BN

## Statement

**Conventions.** The nuclei move in a harmonic potential. Their real normal coordinates $x_\nu$ are lengths, vanish at the equilibrium geometry, and have kinetic energy $\tfrac12 M\dot x_\nu^2$. The Bose occupation is $n_\nu=1/(e^{\hbar\omega_\nu/k_BT}-1)$, with $n_\nu=0$ at $T=0$. Subscripts on $E$ denote derivatives at $x=0$. The Williams–Lax average $\langle E\rangle_T$ is the electronic energy $E(x)$ at fixed nuclei, averaged over the thermal density of the nuclei.

**Harmonic average.** The density is a product of Gaussians with variances

$$\sigma_\nu^2=\frac{\hbar}{2M\omega_\nu}(2n_\nu+1),$$

and for a polynomial $E(x)$ of degree four

$$\langle E\rangle_T=E_0+\frac12\sum_\nu E_{\nu\nu}\sigma_\nu^2+\frac18\sum_{\nu\mu}E_{\nu\nu\mu\mu}\sigma_\nu^2\sigma_\mu^2 .$$

For an isolated eigenvalue, the quadratic term equals the adiabatic Allen–Heine–Cardona shift with the non-rigid-ion Debye–Waller terms kept.

**Inversion for one mode.** Let a gap be $G(x)=G_s+\tfrac12Kx^2$, with one mode of reduced mass $\mu$ and quantum $W=\hbar\omega$. Let $G_0,G_1,G_2$ be its averages at temperatures $0,\,T_1,\,2T_1$. With $D_1=G_1-G_0\neq0$, $D_2=G_2-G_0$ and $r=D_2/D_1>2$,

$$W=2k_BT_1\ln(r-1),\qquad a=\tfrac12D_1\,r(r-2),$$
$$G_s=G_0-a,\qquad K=\frac{4\mu Wa}{\hbar^2},$$

where $a$ is the zero-point shift of the gap.

**Errors.** If the three averages have independent errors of standard deviation $s$, then to first order

$$s_W=\frac{2k_BT_1\,s}{|D_1|(r-1)}\sqrt{2(r^2-r+1)},$$
$$s_a=s\sqrt{\tfrac14r^4+(r-1)^2+(\tfrac12r^2-r+1)^2},$$
$$s_{G_s}=s\sqrt{\tfrac14r^4+(r-1)^2+(\tfrac12r^2-r)^2},$$
$$\frac{s_K}{|K|}=s\sqrt{p_1^2+p_2^2+(p_1+p_2)^2},$$

with $L=\ln(r-1)$ and

$$p_1=-\frac{r}{D_1}\left[\frac1{(r-1)L}+\frac1{r-2}\right],$$
$$p_2=\frac1{D_1}\left[\frac1{(r-1)L}+\frac{2(r-1)}{r(r-2)}\right].$$

## Problem and inferred parameters

A model calculation treats a flat h-BN monolayer with one primitive cell as its periodic simulation cell. The lattice parameter is fixed. The sampled coordinate is the relative height $x=z_{\rm B}-z_{\rm N}$ at fixed centre of mass; all other modes are at rest. The gap is taken between two isolated states at one wave vector and is assumed quadratic in $x$. The masses are 10.81 amu for B and 14.007 amu for N.

The following averages were made for this exercise and rounded as data are:

| Temperature (K) | Average gap (eV) |
|---:|---:|
| 0 | 6.9700 |
| 600 | 6.9599 |
| 1200 | 6.9332 |

Each has an independent standard error of 0.1 meV, rounding included. The task is to find the phonon quantum, the static gap and the curvature.

The differences are $D_1=$ -10.1 meV and $D_2=$ -36.8 meV, so $r=$ 3.64. The inversion gives:

| Parameter | Value | Standard error |
|---|---:|---:|
| $W$ (meV) | 100.5 | 1.8 |
| $a$ (meV) | -30.2 | 0.8 |
| $G_s$ (eV) | 7.0002 | 0.0008 |
| $K$ (eV/Å²) | -17.7 | 0.8 |

The error of $a$ is 8.2 times that of one reading. The zero-point width is $\sigma_0=\hbar/\sqrt{2\mu W}=$ 0.0584 Å. Freezing the mode at $x=\pm\sigma_0$ gives the gap $G_s+\tfrac12K\sigma_0^2=G_0$. At temperature $T$, freezing it at $x=\pm\sigma_T$ likewise gives the thermal average.

## Proofs

**Gaussian density.** Put $t=e^{-\hbar\omega/k_BT}$ and $\xi=x\sqrt{M\omega/\hbar}$. With oscillator functions $\varphi_j$ normalised in $\xi$, Mehler's formula gives

$$(1-t)\sum_{j=0}^{\infty}t^j\varphi_j(\xi)^2=\sqrt{\frac{1-t}{\pi(1+t)}}\;e^{-\xi^2(1-t)/(1+t)} .$$

The variance of $\xi$ is therefore $\tfrac12(1+t)/(1-t)=\tfrac12(2n+1)$, which is the stated $\sigma^2$ after conversion to $x$. At $T=0$ the density is $\varphi_0^2$, with the same formula at $t=0$.

**Taylor average.** Odd moments vanish. The second moments are $\langle x_\nu x_\mu\rangle=\sigma_\nu^2\delta_{\nu\mu}$, which gives the quadratic term. The fourth moment of independent Gaussians is a sum over three pairings of the four indices. Each pairing contributes the same sum because derivatives commute, so the Taylor factor $1/24$ becomes $3/24=1/8$.

**Equality with Allen–Heine–Cardona theory.** Let $H(x)$ be the effective one-electron Hamiltonian, with discrete spectrum and derivatives $H_\nu,H_{\nu\nu}$ that include the electronic response. Second-order perturbation theory for an isolated eigenvalue $\varepsilon_n$ gives

$$E_{\nu\nu}=\langle n|H_{\nu\nu}|n\rangle+2\sum_{m\ne n}\frac{|\langle m|H_\nu|n\rangle|^2}{\varepsilon_n-\varepsilon_m}.$$

In Allen–Heine–Cardona theory the Fan term, with $g_{m\nu}=\sqrt{\hbar/2M\omega_\nu}\,\langle m|H_\nu|n\rangle$ and electron occupations $f_m$, is

$$\sum_{\nu,\,m\ne n}|g_{m\nu}|^2\left[\frac{n_\nu+1-f_m}{\varepsilon_n-\varepsilon_m-\hbar\omega_\nu}+\frac{n_\nu+f_m}{\varepsilon_n-\varepsilon_m+\hbar\omega_\nu}\right].$$

The adiabatic form drops $\hbar\omega_\nu$ from the denominators at fixed $n_\nu$. The bracket becomes $(2n_\nu+1)/(\varepsilon_n-\varepsilon_m)$, and the occupations $f_m$ cancel. The result is the second part of $\tfrac12\sum_\nu E_{\nu\nu}\sigma_\nu^2$. The first part is the Debye–Waller term $\tfrac12\sum_\nu\sigma_\nu^2\langle n|H_{\nu\nu}|n\rangle$.

Written in nuclear positions, $H_{\nu\nu}$ contains mixed second derivatives for pairs of different nuclei. These vanish for a potential that is a sum of rigid ionic terms, each depending on one nuclear position. Keeping the full $H_{\nu\nu}$ retains them. Subtracting the valence from the conduction eigenvalue extends the equality to the gap.

**Inversion.** At fixed centre of mass the kinetic energy is $\tfrac12\mu\dot x^2$ with $\mu=m_{\rm B}m_{\rm N}/(m_{\rm B}+m_{\rm N})$. Reflection in the sheet plane maps $x$ to $-x$ and leaves the gap unchanged, in accord with the absence of a linear term. The harmonic average is

$$\langle G\rangle_T=G_s+a(2n+1),\qquad a=\frac{K\hbar}{4\mu\omega}.$$

Hence $G_0=G_s+a$, $D_1=2a\,n(T_1)$ and $D_2=2a\,n(2T_1)$. With $y=e^{W/2k_BT_1}>1$,

$$r=\frac{n(2T_1)}{n(T_1)}=\frac{y^2-1}{y-1}=y+1 .$$

This fixes $W$ uniquely and requires $r>2$. Then $a=\tfrac12D_1(y^2-1)=\tfrac12D_1r(r-2)$, and solving $a=K\hbar/(4\mu\omega)$ for $K$ completes the inversion.

**Error propagation.** The reading $G_0$ enters both differences. The derivatives with respect to $(G_0,G_1,G_2)$ are

$$\nabla r=\frac1{D_1}(r-1,\,-r,\,1),$$
$$\nabla a=\left(\tfrac12r^2-r+1,\,-\tfrac12r^2,\,r-1\right).$$

Squaring and adding the components gives $s_a$; the factor $dW/dr=2k_BT_1/(r-1)$ gives $s_W$. Since $\nabla G_s=(1,0,0)-\nabla a$, the formula for $s_{G_s}$ follows.

For the curvature, $\nabla\ln|K|=\nabla\ln W+\nabla\ln|a|=(-p_1-p_2,\,p_1,\,p_2)$. Corresponding components of $\nabla\ln W$ and $\nabla\ln|a|$ have equal signs for $r>2$, so the errors of $W$ and $|a|$ are positively correlated. The relative error of $K$ here is 4.5 percent, whereas adding the relative errors of $W$ and $a$ as if independent would give 3.2 percent.